# Frozen-density overlap energies of two atoms from two nuclear distances: a program that tests the result

```python
"""Frozen-density overlap energies of a diatomic in two nuclear distances.

Result under test: for spherical densities rho1(r1), rho2(r2) at separation R,
  integral F d3r = (2 pi/R) double integral F(r1,r2) r1 r2 dr1 dr2,
  |r1-r2| <= R <= r1+r2,
which gives the norms and the local kinetic and exchange overlap energies.
Atom 1 is Si, atom 2 is C. Internal units: hartree and bohr.
u = r1+r2, v = r1-r2; phi is the electrostatic potential of a neutral atom.
Densities: restricted Kohn-Sham, local exchange, spherical fractional p shell.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import block_diag
from scipy.optimize import brentq
from scipy.special import spherical_jn
from pyscf import gto, dft, scf

EV = const.value('Hartree energy in eV')
NM = const.value('Bohr radius') * 1e9
C_F = 0.3 * (3 * np.pi**2)**(2 / 3)
C_X = 0.75 * (3 / np.pi)**(1 / 3)
MAP_LENGTH = 1.5          # bohr, scale of the map of u-R to (-1,1)


def primitive_basis(symbol):
    """Distinct s, p, d primitives of cc-pVTZ, each left uncontracted."""
    shells = {(b[0], float(p[0])) for b in gto.basis.load('cc-pvtz', symbol)
              for p in b[1:] if not isinstance(p, int) and b[0] < 3}
    return [[l, [e, 1.0]] for l, e in sorted(shells, key=lambda q: (q[0], -q[1]))]


BASIS = {s: primitive_basis(s) for s in ('Si', 'C')}


class Atom:
    def __init__(self, symbol):
        self.mol = gto.M(atom=symbol + ' 0 0 0', basis={symbol: BASIS[symbol]},
                         verbose=0)
        self.Z = self.mol.nelectron
        closed = (self.Z - 2) // 2

        def occ_restricted(mo_energy=None, mo_coeff=None):
            occ = np.zeros(len(mo_energy))
            occ[:closed] = 2
            occ[closed:closed + 3] = 2 / 3
            return occ

        def occ_polarized(mo_energy=None, mo_coeff=None):
            occ = np.zeros((2, len(mo_energy[0])))
            occ[:, :closed] = 1
            occ[0, closed:closed + 3] = 2 / 3
            return occ

        mf = dft.RKS(self.mol)
        mf.xc = 'lda,'
        mf.get_occ = occ_restricted
        self.energy = mf.kernel()
        assert mf.converged
        self.dm = np.array(mf.make_rdm1())
        um = dft.UKS(self.mol)
        um.xc = 'lda,'
        um.get_occ = occ_polarized
        self.spin_gain = self.energy - um.kernel(np.array([self.dm / 2] * 2))
        assert um.converged
        # outer charge and outer potential on a logarithmic radial grid
        self.x = np.linspace(np.log(1e-6), np.log(40.0), 4001)
        self.r = np.exp(self.x)
        self.rho_r = self.radial(self.r)[0]
        self.q = CubicSpline(self.x, 4*np.pi*self.r**3*self.rho_r).antiderivative()
        self.p = CubicSpline(self.x, 4*np.pi*self.r**2*self.rho_r).antiderivative()

    def density(self, vectors):
        """Density and Cartesian gradient at vectors from the nucleus."""
        ao = self.mol.eval_gto('GTOval_sph_deriv1', np.ascontiguousarray(vectors))
        c = ao[0] @ self.dm
        return (np.einsum('ni,ni->n', c, ao[0]),
                2 * np.einsum('ni,xni->xn', c, ao[1:]))

    def radial(self, r, direction=(1 / 3, 2 / 3, 2 / 3)):
        d = np.array(direction)
        rho, grad = self.density(np.outer(r, d))
        return rho, d @ grad

    def phi(self, r):
        r = np.clip(r, self.r[0], self.r[-1])
        x = np.log(r)
        end = self.x[-1]
        return (self.q(end) - self.q(x)) / r - (self.p(end) - self.p(x))


def bipolar_nodes(R, n):
    """Distances r1, r2 and volume weights on the rectangle u>=R, |v|<=R."""
    x, w = np.polynomial.legendre.leggauss(n)
    t = (MAP_LENGTH * (1 + x) / (1 - x))[:, None]
    wu = (w * 2 * MAP_LENGTH / (1 - x)**2)[:, None]
    r1 = (t + R * (1 + x)) / 2
    r2 = (t + R * (1 - x)) / 2
    weight = 2 * np.pi * r1 * r2 / R * 0.5 * wu * (R * w)
    return r1.ravel(), r2.ravel(), weight.ravel()


def overlap(a, b, power):
    return (a + b)**power - a**power - b**power


def corr_density(rho):
    return rho * dft.libxc.eval_xc(',vwn', np.maximum(rho, 1e-30))[0]


def weizsacker(grad_squared, rho):
    return grad_squared / np.maximum(rho, 1e-150) / 72


def pair_energies(R, n=64):
    r1, r2, w = bipolar_nodes(R, n)
    a, da = si.radial(r1)
    b, db = ca.radial(r2)
    cosine = (r1**2 + r2**2 - R**2) / (2 * r1 * r2)
    out = {'N1': w @ a, 'N2': w @ b}
    out['es'] = ca.Z * float(si.phi(R)) - w @ (b * si.phi(r1))
    out['kin'] = C_F * (w @ overlap(a, b, 5 / 3))
    out['ex'] = -C_X * (w @ overlap(a, b, 4 / 3))
    out['grad'] = w @ (weizsacker(da**2 + db**2 + 2*da*db*cosine, a + b)
                       - weizsacker(da**2, a) - weizsacker(db**2, b))
    out['corr'] = w @ (corr_density(a + b) - corr_density(a) - corr_density(b))
    out['V'] = out['es'] + out['kin'] + out['ex']
    return out


def universal_potential(R):
    """Ziegler-Biersack-Littmark universal potential."""
    x = R * (si.Z**0.23 + ca.Z**0.23) / 0.8854
    screen = (0.18175 * np.exp(-3.1998 * x) + 0.50986 * np.exp(-0.94229 * x)
              + 0.28022 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.20162 * x))
    return si.Z * ca.Z / R * screen


# --- geometry: Jacobian and angle between the two distance gradients
s, z, D = sp.symbols('s z D', positive=True)
d1, d2 = sp.sqrt(s**2 + z**2), sp.sqrt(s**2 + (z - D)**2)
J = sp.Matrix([d1, d2]).jacobian([s, z])
assert sp.simplify(J.det()**2 - (s * D / (d1 * d2))**2) == 0
dot = J[0, 0] * J[1, 0] + J[0, 1] * J[1, 1]
assert sp.simplify(dot - (d1**2 + d2**2 - D**2) / (2 * d1 * d2)) == 0

# --- closed-form two-centre overlap of normalized exponentials
for R in (0.5, 2.0, 5.0):
    r1, r2, w = bipolar_nodes(R, 48)
    closed_form = np.exp(-R) * (1 + R + R**2 / 3)
    assert abs(w @ np.exp(-r1 - r2) / np.pi - closed_form) < 1e-8

# --- uniform-gas constants from filled plane waves and the exchange hole
k = np.arange(-31, 32)
k2 = (k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2).ravel()
k2 = k2[k2 <= 30.5**2]
cf_sum = (2 * np.pi)**2 * k2.sum() / (2 * len(k2))**(5 / 3)
assert abs(cf_sum / C_F - 1) < 3e-3      # finite number of plane waves
hole = quad(lambda x: spherical_jn(1, x)**2 / x, 0, 200, limit=1000)[0]
kf = (3 * np.pi**2)**(1 / 3)
cx_hole = 9 * np.pi / kf**2 * hole
assert abs(hole - 0.25) < 2e-5 and abs(cx_hole / C_X - 1) < 1e-4

# --- atoms
si, ca = Atom('Si'), Atom('C')
for atom in (si, ca):
    probe = np.array([0.1, 0.7, 2.0])
    assert np.allclose(atom.radial(probe)[0],
                       atom.radial(probe, (0, 0, 1))[0], rtol=1e-4)

# --- normalization and convergence at 0.10 nm
R0 = 0.10 / NM
ref = pair_energies(R0, 128)
conv = {n: pair_energies(R0, n) for n in (8, 16, 32, 64)}
best = conv[64]
for key, Z in (('N1', si.Z), ('N2', ca.Z)):
    assert abs(best[key] - Z) < 1e-5
for key in ('kin', 'ex', 'es', 'grad'):
    assert abs(best[key] / ref[key] - 1) < 1e-4
x, w = np.polynomial.legendre.leggauss(64)
r = MAP_LENGTH * (1 + x) / (1 - x)
wr = w * 2 * MAP_LENGTH / (1 - x)**2
A, B = np.meshgrid(r, r, indexing='ij')
mask = (abs(A - B) <= R0) & (A + B >= R0)
mask_weight = 2 * np.pi * A * B / R0 * np.outer(wr, wr) * mask
mask_N1 = np.sum(mask_weight * si.radial(r)[0][:, None])
mask_N2 = np.sum(mask_weight * ca.radial(r)[0][None, :])
mask_error = max(abs(mask_N1 - si.Z), abs(mask_N2 - ca.Z))
assert mask_error > 10 * max(abs(best['N1'] - si.Z), abs(best['N2'] - ca.Z))


def diatomic(R):
    return gto.M(atom=[['Si', (0, 0, 0)], ['C', (0, 0, R)]], unit='Bohr',
                 basis=BASIS, verbose=0)


# --- independent three-dimensional quadrature on a Becke grid
mol = diatomic(R0)
grid = dft.gen_grid.Grids(mol)
grid.level, grid.prune = 4, None
grid.build()
a, ga = si.density(grid.coords)
b, gb = ca.density(grid.coords - np.array([0, 0, R0]))
gw = grid.weights
kin3 = C_F * (gw @ overlap(a, b, 5 / 3))


def libxc_exchange(rho):
    return rho * dft.libxc.eval_xc('lda,', np.maximum(rho, 1e-30))[0]


ex3 = gw @ (libxc_exchange(a + b) - libxc_exchange(a) - libxc_exchange(b))
grad3 = gw @ (weizsacker(((ga + gb)**2).sum(0), a + b)
              - weizsacker((ga**2).sum(0), a) - weizsacker((gb**2).sum(0), b))
assert abs(kin3 / best['kin'] - 1) < 5e-4
assert abs(ex3 / best['ex'] - 1) < 5e-4
assert abs(grad3 - best['grad']) < 1e-3 * abs(best['kin'])

# --- independent electrostatics from analytic Gaussian integrals
P1 = block_diag(si.dm, np.zeros_like(ca.dm))
P2 = block_diag(np.zeros_like(si.dm), ca.dm)
with mol.with_rinv_origin((0, 0, 0)):
    inv1 = mol.intor('int1e_rinv')
with mol.with_rinv_origin((0, 0, R0)):
    inv2 = mol.intor('int1e_rinv')
es_gauss = (si.Z * ca.Z / R0 - ca.Z * np.sum(P1 * inv2) - si.Z * np.sum(P2 * inv1)
            + np.sum(scf.RHF(mol).get_j(mol, P1) * P2))
assert abs(es_gauss - best['es']) < 1e-4

# --- united-atom limit from a purely radial integral
near = pair_energies(1e-3)
shell = 4 * np.pi * si.r**3
kin_united = C_F * simpson(shell * overlap(si.rho_r, ca.rho_r, 5/3), x=si.x)
ex_united = -C_X * simpson(shell * overlap(si.rho_r, ca.rho_r, 4/3), x=si.x)
assert abs(near['kin'] / kin_united - 1) < 1e-3
assert abs(near['ex'] / ex_united - 1) < 1e-3

# --- potential table
distances = (0.02, 0.05, 0.10, 0.15)
table = {d: pair_energies(d / NM) for d in distances}
for e in table.values():
    assert e['kin'] > 0 > e['ex']
    assert abs(e['N1'] - si.Z) < 1e-4 and abs(e['N2'] - ca.Z) < 1e-4


# --- self-consistent closed-shell reference with the same exchange
def self_consistent(R):
    mf = dft.RKS(diatomic(R))
    mf.xc = 'lda,'
    mf.conv_tol, mf.max_cycle, mf.level_shift = 1e-7, 60, 0.2
    energy = mf.kernel(block_diag(si.dm, ca.dm))
    if not mf.converged:
        second = mf.newton()
        energy = second.kernel(mf.mo_coeff, mf.mo_occ)
        assert second.converged
    return energy - si.energy - ca.energy


scf_V = {d: self_consistent(d / NM) for d in (0.05, 0.10)}

# --- head-on collision of the implanted ion, treated as a neutral carbon atom,
# --- with a silicon atom at rest
ion_keV = 5.0
m_si, m_c = (at.mol.atom_mass_list(isotope_avg=True)[0] for at in (si, ca))
E_ion = ion_keV * 1000 / EV
E_cm = E_ion * m_si / (m_si + m_c)
turn = brentq(lambda R: pair_energies(R, 48)['V'] - E_cm, 0.05, 1.5, xtol=1e-7)
turn_es = brentq(lambda R: pair_energies(R, 48)['es'] - E_cm, 0.05, 1.5, xtol=1e-7)
turn_zbl = brentq(lambda R: universal_potential(R) - E_cm, 0.05, 1.5)
speed = np.sqrt(2 * E_ion / (m_c * const.m_u / const.m_e))
lattice_nm = 0.543                       # rough silicon lattice constant
fermi_speed = (3 * np.pi**2 * 32 / (lattice_nm / NM)**3)**(1 / 3)
bond_nm = lattice_nm * np.sqrt(3) / 4
bond = pair_energies(bond_nm / NM)

print(f'C_F = {C_F:.6f}, plane-wave sum {cf_sum:.6f} (atomic units)')
print(f'C_X = {C_X:.6f}, exchange hole {cx_hole:.6f} (atomic units)')
print(f'1 hartree = {EV:.5f} eV; 1 bohr = {NM:.7f} nm')
print(f'map length a = {MAP_LENGTH} bohr; Z(Si) = {si.Z}, Z(C) = {ca.Z}')
print('Convergence at R = 0.10 nm, n x n nodes, reference n = 128')
print('n, norm errors Si, C (electrons); errors T_ov, X_ov (eV)')
for n, e in conv.items():
    print(f"{n:3d} {e['N1']-si.Z:10.2e} {e['N2']-ca.Z:10.2e}"
          f" {(e['kin']-ref['kin'])*EV:10.2e} {(e['ex']-ref['ex'])*EV:10.2e}")
print(f'masked r1,r2 grid, n=64: norm errors {mask_N1-si.Z:.2e} (Si),'
      f' {mask_N2-ca.Z:.2e} (C) electrons')
print('Independent checks at R = 0.10 nm (eV): two-distance, other')
print(f"T_ov: {best['kin']*EV:.4f}, Becke grid {kin3*EV:.4f}")
print(f"X_ov: {best['ex']*EV:.4f}, Becke grid {ex3*EV:.4f}")
print(f"E_es: {best['es']*EV:.4f}, Gaussian integrals {es_gauss*EV:.4f}")
print(f"gradient term: {best['grad']*EV:.4f}, Becke grid {grad3*EV:.4f}")
print(f'united-atom limits: T_ov {kin_united*EV:.2f}, X_ov {ex_united*EV:.2f} eV')
print('R (nm), E_es, T_ov, X_ov, V (eV)')
for d, e in table.items():
    print(f"{d:.2f} " + ' '.join(f'{e[q]*EV:10.3f}' for q in ('es', 'kin', 'ex', 'V')))
print('R (nm), screening function V R/(Z1 Z2), universal potential (eV)')
for d, e in table.items():
    print(f"{d:.2f} {e['V']*d/NM/(si.Z*ca.Z):.5f} {universal_potential(d/NM)*EV:.3f}")
print('Neglected: R (nm), kinetic gradient term, correlation (eV)')
for d, e in table.items():
    print(f"{d:.2f} {e['grad']*EV:9.3f} {e['corr']*EV:9.3f}")
print('R (nm), self-consistent V, self-consistent minus frozen V (eV)')
for d, value in scf_V.items():
    print(f"{d:.2f} {value*EV:.3f} {(value-table[d]['V'])*EV:.3f}")
print(f'spin-polarization energy: Si {si.spin_gain*EV:.3f}, C {ca.spin_gain*EV:.3f} eV')
print(f'ion energy {ion_keV:.1f} keV; centre-of-mass energy {E_cm*EV:.1f} eV')
print(f'masses: C {m_c:.3f} u, Si {m_si:.3f} u')
print(f'closest approach: full V {turn*NM:.6f} nm')
print(f'closest approach: electrostatic only {turn_es*NM:.6f} nm')
print(f'closest approach: universal potential {turn_zbl*NM:.6f} nm')
print(f'ion speed / Si valence Fermi speed = {speed/fermi_speed:.4f}')
print(f'(Z alpha)^2 for Si = {(si.Z*const.alpha)**2:.5f}')
print(f'rough lattice constant {lattice_nm} nm; bond length {bond_nm:.4f} nm')
print(f"frozen pair energy at bond length = {bond['V']*EV:.3f} eV")
print('verified')
```

It prints:

```
C_F = 2.871234, plane-wave sum 2.871249 (atomic units)
C_X = 0.738559, exchange hole 0.738540 (atomic units)
1 hartree = 27.21139 eV; 1 bohr = 0.0529177 nm
map length a = 1.5 bohr; Z(Si) = 14, Z(C) = 6
Convergence at R = 0.10 nm, n x n nodes, reference n = 128
n, norm errors Si, C (electrons); errors T_ov, X_ov (eV)
  8   7.36e-02   1.58e-02  -1.82e-02  -7.39e-03
 16  -3.32e-04  -1.35e-03   1.14e-03  -6.19e-04
 32  -4.21e-05   3.18e-06  -6.71e-06   3.83e-06
 64  -1.40e-07  -1.45e-10  -4.08e-08   4.11e-10
masked r1,r2 grid, n=64: norm errors 5.65e-01 (Si), 7.47e-02 (C) electrons
Independent checks at R = 0.10 nm (eV): two-distance, other
T_ov: 57.8121, Becke grid 57.8121
X_ov: -12.0728, Becke grid -12.0728
E_es: -10.5514, Gaussian integrals -10.5514
gradient term: -4.6479, Becke grid -4.6479
united-atom limits: T_ov 2546.90, X_ov -108.87 eV
R (nm), E_es, T_ov, X_ov, V (eV)
0.02   1351.188    792.772    -60.289   2083.670
0.05    114.155    190.772    -26.535    278.391
0.10    -10.551     57.812    -12.073     35.188
0.15     -8.604     19.851     -5.696      5.550
R (nm), screening function V R/(Z1 Z2), universal potential (eV)
0.02 0.34453 1895.592
0.05 0.11508 236.786
0.10 0.02909 27.914
0.15 0.00688 5.661
Neglected: R (nm), kinetic gradient term, correlation (eV)
0.02   -42.881    -1.971
0.05   -16.174    -1.332
0.10    -4.648    -0.804
0.15    -2.011    -0.464
R (nm), self-consistent V, self-consistent minus frozen V (eV)
0.05 246.319 -32.072
0.10 19.612 -15.576
spin-polarization energy: Si 1.019, C 1.605 eV
ion energy 5.0 keV; centre-of-mass energy 3502.2 eV
masses: C 12.011 u, Si 28.085 u
closest approach: full V 0.014934 nm
closest approach: electrostatic only 0.012548 nm
closest approach: universal potential 0.014227 nm
ion speed / Si valence Fermi speed = 0.1354
(Z alpha)^2 for Si = 0.01044
rough lattice constant 0.543 nm; bond length 0.2351 nm
frozen pair energy at bond length = 0.419 eV
verified
```
